The polarisation catastrophe in Si:As: a lost 4π

Lecturer: Model each neutral arsenic donor in silicon as a hydrogen atom of Bohr radius a* in a uniform host of relative permittivity ε_h. At what donor density n does the static relative permittivity ε diverge? Your attempt is wrong, so read it out and we will find the line.

WRONG ATTEMPT

Student: I use SI units. P is the donors' dipole moment per volume, so ε₀εE = ε₀ε_h E + P. I assume that the fields of nearby dipoles average to zero at a donor, which leaves the Lorentz field E_loc = E + P/(3ε₀ε_h).

(1) P = nαE_loc gives ε/ε_h = 1 + y/(1 − y/3), with y = nα/(ε₀ε_h).
(2) Hydrogen has polarisability (9/2)a*³. SI needs a permittivity, so α = (9/2)ε₀ε_h a*³.
(3) The divergence, y = 3, falls at n_c a*³ = 2/3, or n_c^(1/3) a* = 0.874.

END OF WRONG ATTEMPT

Student: The units work. What gives it away?

Lecturer: Try conducting spheres of radius R filling a small volume fraction f of the host. Their Gaussian polarisability is R³, so your recipe gives y = nR³ = 3f/(4π), and ε/ε_h = 1 + 0.239 f to first order. The Wiener lower bound for a two-phase composite is 1/(1 − f), or 1 + f to first order. You are below it.

Student: Spheres aren't donors.

Lecturer: They go through the same conversion, and that is the faulty line, (2). A Gaussian polarisability is a volume; the SI one is 4πε₀ε_h times that volume. A check of units cannot see the 4π. With it, the spheres give 1 + 3f, above the bound.

Student: That's a rule. Show me the 4π in the donor itself.

Lecturer: Measure lengths in a* and energies in E* = e²/(4πε₀ε_h a*). The ground state ψ₀ ∝ exp(−r) has energy −1/2. The field adds Fz, with F = e a* E_loc/E*. The first-order correction

ψ₁ = −F z(1 + r/2)ψ₀

solves (H₀ + 1/2)ψ₁ = −Fzψ₀. The second-order energy is ⟨ψ₀|Fz|ψ₁⟩ = −(9/4)F². Setting −(9/4)F²E* equal to −αE_loc²/2 gives

α = (9/2)(e a*)²/E* = 18πε₀ε_h a*³.

The 4π comes from the Coulomb energy. Line (1) stands, now with y = 18πna*³, and y = 3 gives

n_c = 1/(6πa*³), or n_c^(1/3) a* = 0.376.

In terms of n_c,

ε/ε_h = (1 + 2n/n_c)/(1 − n/n_c),

which diverges as 3n_c/(n_c − n) when n rises to n_c.

Student: So 0.874 becomes 0.376. Is that worth the fuss?

Lecturer: The cube root softens it; the density takes the full 4π. For Si:As, take ε_h = 11.7 (compiled value at 300 K, Ioffe Institute) and an assumed isotropic effective mass m* = 0.3 m_e. Then a* = ε_h(m_e/m*)a₀ = 2.06 nm, with a₀ the hydrogen Bohr radius. The model's critical density is 6.04 × 10¹⁸ cm⁻³. Yours is 7.58 × 10¹⁹ cm⁻³, too large by a factor of 12.6.